# Intramolecular hydrogen scrambling in a metal ethyl labelled as CH2CD3: test program

```python
"""
Result under test: a metal ethyl M-CH2-CD3 that scrambles completely inside
itself, with equal energies of its isotopic arrangements, has zero, one and
two deuteriums on the alpha carbon (the one bound to M) in ratio 1:6:3.

Symbols: atoms 0,1 are H and atoms 2,3,4 are D; an ethyl state is the pair of
atoms on the alpha carbon. k_h, k_d: rate per beta H or D of elimination
followed by return to the other carbon (half the elimination rate).
loss: fraction of eliminations that end in loss of ethene.
"""
from itertools import combinations
from math import comb
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

ATOMS = frozenset(range(5))
DEUTERIUMS = frozenset({2, 3, 4})
PAIRS = [frozenset(p) for p in combinations(range(5), 2)]
ALPHA_D = np.array([len(p & DEUTERIUMS) for p in PAIRS])
LIMIT = np.array([comb(3, n) * comb(2, 2 - n) for n in range(3)]) / comb(5, 2)


def by_count(weights):
    """Add the weights of labelled ethyl states with equal alpha D number."""
    return np.array([weights[ALPHA_D == n].sum() for n in range(3)])


def full_network(elimination_rate, back_ratio, turning=True, loss=0.0):
    """Rate matrix of labelled ethyls and explicit hydride-ethene states."""
    intermediates, links = {}, []
    for i, pair in enumerate(PAIRS):
        beta = ATOMS - pair
        for moved in sorted(beta):
            other = beta - {moved}
            ends = frozenset({pair, other}) if turning else pair
            j = intermediates.setdefault((moved, ends),
                                         len(PAIRS) + len(intermediates))
            links.append((i, j, elimination_rate(moved)))
    size = len(PAIRS) + len(intermediates)
    matrix = np.zeros((size, size))
    for i, j, rate in links:
        back = back_ratio * rate
        matrix[j, i] += rate
        matrix[i, i] -= rate
        matrix[i, j] += back
        matrix[j, j] -= back * (1 + loss / (1 - loss))
    return matrix, len(intermediates)


def three_state(k_h, k_d, loss=0.0):
    """Rate matrix for the alpha D number 0, 1, 2."""
    matrix = np.zeros((3, 3))
    matrix[2, 0] = 3 * k_d
    matrix[0, 2] = k_d
    matrix[1, 2] = 2 * k_h
    matrix[2, 1] = k_h
    matrix *= 1 - loss
    matrix -= np.diag(matrix.sum(axis=0))
    lost = 2 * loss * np.array([3 * k_d, 2 * k_d + k_h, k_d + 2 * k_h])
    return matrix - np.diag(lost)


def slow_rate(k_h, k_d):
    total = 4 * k_d + 3 * k_h
    return (total - np.sqrt(total**2 - 40 * k_h * k_d)) / 2


def composition(k_h, k_d, time, loss=0.0):
    """Populations at a given time, starting from CH2CD3."""
    return expm(three_state(k_h, k_d, loss) * time)[:, 0]


def settling_time(k_h, k_d):
    """Time at which the one-D fraction comes within 0.01 of its limit."""
    return brentq(lambda t: composition(k_h, k_d, t)[1] - LIMIT[1] + 0.01,
                  0, 40 / slow_rate(k_h, k_d))


# Counting by explicit enumeration against the binomial formula
counts = by_count(np.ones(len(PAIRS)))
assert np.array_equal(counts, [1, 6, 3])
assert np.allclose(counts / counts.sum(), LIMIT)
mean_alpha_d = ALPHA_D.mean()
assert abs(mean_alpha_d - 2 * 3 / 5) < 1e-12

# Connectivity: turning of ethene is needed for scrambling
def independent_parts(matrix):
    return int(np.sum(np.linalg.svd(matrix, compute_uv=False) < 1e-9))

turning_matrix, n_intermediates = full_network(lambda m: 1.0, 5.0)
fixed_matrix, _ = full_network(lambda m: 1.0, 5.0, turning=False)
parts_turning = independent_parts(turning_matrix)
parts_fixed = independent_parts(fixed_matrix)
assert n_intermediates == 15
assert parts_turning == 1 and parts_fixed == 10

# Equilibrium does not depend on barriers: a random rate for every link
rng = np.random.default_rng(7)
random_matrix, _ = full_network(lambda m: rng.uniform(0.3, 2.0), 5.0)
late = expm(random_matrix * 500)[:10, PAIRS.index(frozenset({0, 1}))]
random_limit = by_count(late / late.sum())
assert np.allclose(random_limit, [0.1, 0.6, 0.3], atol=1e-8)

# Three-state rates against the network with explicit intermediates.
# Finite lifetime of intermediates leaves an error of order 1/back_ratio.
start = PAIRS.index(frozenset({0, 1}))
for test_loss in (0.0, 0.1):
    matrix, _ = full_network(lambda m: 0.4 if m in DEUTERIUMS else 1.0,
                             1e5, loss=test_loss)
    for time in (0.3, 1.0, 3.0):
        explicit = by_count(expm(matrix * time)[:10, start])
        reduced = composition(0.5, 0.2, time, test_loss)
        assert np.allclose(explicit, reduced, atol=1e-4)

# Closed time laws for equal H and D rates, k = 1/2
matrix, _ = full_network(lambda m: 1.0, 1e5)
for time in (0.2, 0.8, 2.5):
    slow, fast = np.exp(-2 * 0.5 * time), np.exp(-5 * 0.5 * time)
    law = [0.1 + 0.5 * slow + 0.4 * fast,
           0.6 - slow + 0.4 * fast,
           0.3 + 0.5 * slow - 0.8 * fast]
    assert np.allclose(by_count(expm(matrix * time)[:10, start]), law,
                       atol=1e-4)

# Relaxation rates with an isotope effect
for k_h, k_d in ((1.0, 1.0), (1.0, 0.3), (0.7, 1.9)):
    rates = np.sort(-np.linalg.eigvals(three_state(k_h, k_d)).real)
    assert abs(rates[1] + rates[2] - 4 * k_d - 3 * k_h) < 1e-10
    assert abs(rates[1] * rates[2] - 10 * k_h * k_d) < 1e-10
    assert abs(rates[1] - slow_rate(k_h, k_d)) < 1e-10

# Worked example: round parameters
temperature = 400.0          # K
barrier_h = 1.20             # eV, per beta H
extra_d = 0.03               # eV, added for beta D
loss_fraction = 0.001
mode_difference = 150.0      # cm^-1, beta minus alpha, summed local modes
barrier_mode = 1000.0        # cm^-1, magnitude, for H
cold = 350.0                 # K
kb_ev = const.k / const.e


def swap_rates(temp):
    prefactor = const.k * temp / const.h
    return [0.5 * prefactor * np.exp(-b / (kb_ev * temp))
            for b in (barrier_h, barrier_h + extra_d)]


k_h, k_d = swap_rates(temperature)
t_settle = settling_time(k_h, k_d)
for time in np.linspace(t_settle, 6 * t_settle, 60):
    assert np.max(np.abs(composition(k_h, k_d, time) - LIMIT)) < 0.01 + 1e-8
grid = np.linspace(0, t_settle, 600)
two_d = np.array([composition(k_h, k_d, t)[2] for t in grid])
peak = int(np.argmax(two_d))
assert two_d[peak] > LIMIT[2] and 0 < peak < len(grid) - 1

# Isotope energy of an alpha D relative to a beta D
carbon = 12 * const.atomic_mass
mass_h = const.m_p + const.m_e
mass_d = const.physical_constants["deuteron mass"][0] + const.m_e
reduced_h = carbon * mass_h / (carbon + mass_h)
reduced_d = carbon * mass_d / (carbon + mass_d)
frequency_ratio = np.sqrt(reduced_h / reduced_d)
energy = (0.5 * const.h * const.c * 100 * mode_difference
          * (1 - frequency_ratio) / const.e)
x = np.exp(-energy / (kb_ev * temperature))
boltzmann = by_count(np.exp(-ALPHA_D * energy / (kb_ev * temperature)))
assert np.allclose(boltzmann, [1, 6 * x, 3 * x**2])
shifted = boltzmann / boltzmann.sum()

# Ethene loss
survivors = composition(k_h, k_d, t_settle, loss_fraction)
lost_part = 1 - survivors.sum()
loss_shift = np.max(np.abs(survivors / survivors.sum()
                           - composition(k_h, k_d, t_settle)))

# Tunnelling, Wigner correction
u_h = const.h * const.c * 100 * barrier_mode / (const.k * temperature)
wigner_h = 1 + u_h**2 / 24
wigner_d = 1 + (u_h * frequency_ratio)**2 / 24
t_tunnel = settling_time(k_h * wigner_h, k_d * wigner_d)
t_cold = settling_time(*swap_rates(cold))

# Full exchange among many ethyls: explicit pairs from a pool of 200 ethyls
pool = np.tile([0, 0, 1, 1, 1], 200)
first, second = np.triu_indices(len(pool), k=1)
pooled = np.bincount(pool[first] + pool[second], minlength=3) / len(first)
# a finite pool differs from the limit by about one part in its atom number
assert np.allclose(pooled, np.array([4, 12, 9]) / 25, atol=1e-3)


def show(values, digits=4):
    return "  ".join(f"{v:.{digits}f}" for v in values)


print("Order of all lists: zero, one, two alpha D")
print("Labelled ethyl states:", len(PAIRS))
print("Hydride-ethene intermediates:", n_intermediates)
print("Arrangements counted:", show(counts, 0))
print("Equilibrium fractions:", show(LIMIT))
print("Mean alpha D number:", f"{mean_alpha_d:.2f}")
print("Fractions, network with random barriers:", show(random_limit, 6))
print("Separate parts, ethene turning:", parts_turning)
print("Separate parts, ethene not turning:", parts_fixed)
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kBT: {1000 * kb_ev * temperature:.2f} meV")
print(f"Elimination barrier, H: {barrier_h:.2f} eV")
print(f"Elimination barrier, D: {barrier_h + extra_d:.2f} eV")
print(f"Elimination rate per beta H: {2 * k_h:.3e} 1/s")
print(f"Elimination rate per beta D: {2 * k_d:.3e} 1/s")
print(f"Swap rate kH: {k_h:.3e} 1/s")
print(f"Swap rate kD: {k_d:.3e} 1/s")
print(f"Isotope effect kH/kD: {k_h / k_d:.2f}")
print(f"Slow relaxation rate: {slow_rate(k_h, k_d):.3e} 1/s")
print(f"Fast relaxation rate: "
      f"{4 * k_d + 3 * k_h - slow_rate(k_h, k_d):.3e} 1/s")
for time in (100, 300, 1000, 3000):
    print(f"Fractions at {time} s:", show(composition(k_h, k_d, time)))
print(f"Largest two-D fraction: {two_d[peak]:.3f}")
print(f"Time of largest two-D fraction: {grid[peak]:.0f} s")
print(f"Time to stay within 0.01 of limits: {t_settle:.0f} s")
print(f"The same time in minutes: {t_settle / 60:.1f} min")
print(f"Mode sum difference, beta - alpha: {mode_difference:.0f} cm^-1")
print(f"C-D to C-H frequency ratio: {frequency_ratio:.4f}")
print(f"Energy of alpha D over beta D: {1000 * energy:.2f} meV")
print(f"Boltzmann factor x: {x:.4f}")
print("Ratio with isotope energy:", show(boltzmann, 2))
print("Fractions with isotope energy:", show(shifted))
print(f"Ethene loss per elimination: {100 * loss_fraction:.1f} %")
print(f"Ethyl lost by the settling time: {100 * lost_part:.2f} %")
print(f"Largest fraction shift from loss: {loss_shift:.1e}")
print(f"Barrier mode for H, magnitude: {barrier_mode:.0f} cm^-1")
print(f"Wigner factor, H: {wigner_h:.2f}")
print(f"Wigner factor, D: {wigner_d:.2f}")
print(f"Settling time with Wigner factors: {t_tunnel:.0f} s")
print(f"Settling time at {cold:.0f} K: {t_cold / 3600:.1f} h")
print("Fractions, pool of 200 ethyls:", show(pooled))
print("done: every assertion held")
```

It prints:

```
Order of all lists: zero, one, two alpha D
Labelled ethyl states: 10
Hydride-ethene intermediates: 15
Arrangements counted: 1  6  3
Equilibrium fractions: 0.1000  0.6000  0.3000
Mean alpha D number: 1.20
Fractions, network with random barriers: 0.100000  0.600000  0.300000
Separate parts, ethene turning: 1
Separate parts, ethene not turning: 10
Temperature: 400 K
Thermal energy kBT: 34.47 meV
Elimination barrier, H: 1.20 eV
Elimination barrier, D: 1.23 eV
Elimination rate per beta H: 6.332e-03 1/s
Elimination rate per beta D: 2.652e-03 1/s
Swap rate kH: 3.166e-03 1/s
Swap rate kD: 1.326e-03 1/s
Isotope effect kH/kD: 2.39
Slow relaxation rate: 3.824e-03 1/s
Fast relaxation rate: 1.098e-02 1/s
Fractions at 100 s: 0.6879  0.0789  0.2333
Fractions at 300 s: 0.3647  0.3196  0.3157
Fractions at 1000 s: 0.1180  0.5799  0.3021
Fractions at 3000 s: 0.1000  0.6000  0.3000
Largest two-D fraction: 0.317
Time of largest two-D fraction: 346 s
Time to stay within 0.01 of limits: 1183 s
The same time in minutes: 19.7 min
Mode sum difference, beta - alpha: 150 cm^-1
C-D to C-H frequency ratio: 0.7342
Energy of alpha D over beta D: 2.47 meV
Boltzmann factor x: 0.9308
Ratio with isotope energy: 1.00  5.58  2.60
Fractions with isotope energy: 0.1089  0.6081  0.2830
Ethene loss per elimination: 0.1 %
Ethyl lost by the settling time: 1.37 %
Largest fraction shift from loss: 1.6e-04
Barrier mode for H, magnitude: 1000 cm^-1
Wigner factor, H: 1.54
Wigner factor, D: 1.29
Settling time with Wigner factors: 877 s
Settling time at 350 K: 59.5 h
Fractions, pool of 200 ethyls: 0.1598  0.4805  0.3598
done: every assertion held
```
